PHOTOCURRENT SPECTRUM: SHOT NOISE AND EXCESS INTENSITY NOISE

Conventions and premises

e > 0 is the elementary charge, h Planck's constant, k_B Boltzmann's constant, c the speed of light. The letter i denotes current, so the imaginary unit is j. f is an electrical frequency, ν an optical one. Angle brackets are ensemble averages. Integrals without limits run over the whole axis.

The Fourier transform of a(t) is ∫ a(t) exp(−2πjft) dt. A stationary real signal a(t) has fluctuation δa = a − ⟨a⟩ and covariance C_a(τ) = ⟨δa(t+τ) δa(t)⟩. The current noise spectrum is one-sided. By the Wiener–Khinchin theorem,

S(f) = 2 ∫ C_i(τ) exp(−2πjfτ) dτ for f ≥ 0,   Var i = ∫₀^∞ S(f) df.   (1)

The factor 2 folds negative frequencies onto positive ones.

Premise A. The light is a stationary classical field, in general random. For a given history of the field, photoelectrons are released as a Poisson process of rate λ(t), the photon flux weighted with the quantum efficiency.

Premise B. A photoelectron released at t_k gives the current pulse e p(t − t_k), with p real, square integrable and ∫ p dt = 1. All pulses have the same shape and add linearly. The model has no gain, dead time, dark current or amplifier noise.

Premise C. With the mean rate r = ⟨λ⟩, the normalised intensity correlation is

g₂(τ) = ⟨λ(t+τ) λ(t)⟩/r²,

and g₂ − 1 is absolutely integrable.

Problem 1. Covariance of the photoelectron train

Find the mean and covariance of ξ(t) = Σ_k δ(t − t_k). Deduce the variance of the number N of photoelectrons counted in a gate of length t₀.

Solution. Cut time into bins of width Δ, short enough that λ is constant within each. Bin a holds n_a events. Average in two stages.

First stage: fix the field. The n_a are independent Poisson variables with means λ_aΔ. A Poisson variable of mean μ has second moment μ² + μ. Hence, at fixed field, the mean of n_a n_b is

λ_a λ_b Δ² + δ_ab λ_a Δ.

The last term pairs each event with itself.

Second stage: average over the field and subtract the product of the means, r²Δ²:

⟨δn_a δn_b⟩ = rΔ δ_ab + r²Δ² [g₂(t_a − t_b) − 1].

The train is the limit of n_a/Δ. Divide by Δ² and let Δ → 0, so that δ_ab/Δ → δ(τ):

⟨ξ⟩ = r,   C_ξ(τ) = r δ(τ) + r² [g₂(τ) − 1].   (2)

The first term comes from the discreteness of the events. The second is the covariance of the rate λ.

N is the integral of ξ over the gate, so Var N is the double integral of C_ξ(t − t′) over a square of side t₀. At fixed τ = t − t′ the remaining integration has length t₀ − |τ|:

Var N = r t₀ + r² ∫ (t₀ − |τ|) [g₂(τ) − 1] dτ,   taken over |τ| < t₀.   (3)

Problem 2. The current spectrum

Find the mean current ī and the spectrum S(f) in terms of the transforms

H(f) = ∫ p(t) exp(−2πjft) dt,   G(f) = ∫ [g₂(τ) − 1] exp(−2πjfτ) dτ.

How do the two parts of S respond to attenuation of the light?

Solution. By premise B the current is the train convolved with the pulse:

i(t) = e ∫ p(u) ξ(t − u) du.

Since H(0) = ∫ p dt = 1, the mean is ī = e r. The covariance is

C_i(τ) = e² ∬ p(u) p(u′) C_ξ(τ − u + u′) du du′.

Insert this in (1) and change variable to τ′ = τ − u + u′. The exponential splits into three factors:

exp(−2πjfτ) = exp(−2πjfu) exp(+2πjfu′) exp(−2πjfτ′).

The u integral gives H, the u′ integral gives H*, and the τ′ integral gives the transform of (2), which is r + r²G(f). Thus S = 2e²|H|²(r + r²G), or

S(f) = |H(f)|² [2eī + 2ī² G(f)].   (4)

The first term is the shot noise: white before filtering, linear in ī. The second is the excess intensity noise: quadratic in ī, shaped by the intensity fluctuations. G has the dimension of time, and it is real and even because g₂ is.

r²G is the two-sided spectrum of the real process λ, so G ≥ 0. Under premise A the noise is therefore at least the shot noise.

Define the excess ratio, the second term of (4) over the first:

X(f) = ī G(f)/e = r G(f).   (5)

The filter drops out of X. An attenuator of constant transmission a replaces λ by aλ and leaves g₂ unchanged. Shot noise then scales as a, excess noise as a², and X as a.

Problem 3. Coherent light

Coherent light is represented by a field of constant modulus. Find Var i in terms of the noise bandwidth

B = ∫₀^∞ |H(f)|² df.

Evaluate B for an exponential pulse and for a rectangular gate.

Solution. λ is constant, whatever the phase of the field does. So g₂ = 1 and G = 0. Integration of (4) gives the Schottky formula:

S(f) = 2eī |H(f)|²,   Var i = 2eīB.   (6)

|H|² is even, so Parseval's theorem gives B = (1/2) ∫ p² dt.

Exponential pulse: p = exp(−t/τ_d)/τ_d for t > 0, zero before. Then

H = 1/(1 + 2πjfτ_d),   |H|² = 1/[1 + (2πfτ_d)²],   B = 1/(4τ_d).   (7)

Rectangular gate: p = 1/t₀ during a time t₀, zero otherwise. Then B = 1/(2t₀).

Check by counting. With the gate, i = eN/t₀. Equation (3) with g₂ = 1 gives Var N = r t₀. So Var i = e²r/t₀ = eī/t₀, which is 2eīB.

Problem 4. Intensity correlation of chaotic light

One spatial mode falls on a detector that does not distinguish polarisations. Scale the complex amplitudes of the two polarisation components so that λ = |E₁|² + |E₂|². Chaotic light means that E₁ and E₂ are jointly circular Gaussian processes of zero mean. Let all polarisation components share one spectrum:

⟨E_a*(t) E_b(t+τ)⟩ = J_ab g₁(τ),   g₁(0) = 1.

Find g₂.

Solution. J is Hermitian and non-negative, with trace r. A unitary change of polarisation basis diagonalises it and leaves λ unchanged. Write the eigenvalues as

r₁ = r(1 + P)/2,   r₂ = r(1 − P)/2.

This defines the degree of polarisation P, with 0 ≤ P ≤ 1. In the new basis the two components are uncorrelated at all delays. Being Gaussian, they are independent, and the covariances of their intensities add.

Apply the Gaussian moment theorem to one component. The fourth moment is the sum over pairings. Circularity means ⟨E_a(t) E_a(t+τ)⟩ = 0, which leaves two pairings:

⟨|E_a(t)|² |E_a(t+τ)|²⟩ = r_a² + r_a² |g₁(τ)|².

The covariance of λ is therefore (r₁² + r₂²)|g₁|². With r₁² + r₂² = r²(1 + P²)/2,

g₂(τ) − 1 = (1/2)(1 + P²) |g₁(τ)|².   (8)

So g₂(0) = 2 for polarised light and 3/2 for unpolarised light.

Problem 5. Noise of chaotic light in a narrow band

Define the normalised optical spectrum s(ν) and the coherence time τ_c by

g₁(τ) = ∫ s(ν) exp(−2πjντ) dν,   τ_c = ∫ |g₁(τ)|² dτ.

Find S(f) for the light of Problem 4, and Var i in the limit of small B.

Solution. Write |g₁|² as a double integral:

|g₁(τ)|² = ∬ s(ν) s(ν′) exp[−2πj(ν − ν′)τ] dν dν′.

Its Fourier transform contains δ(ν − ν′ + f), which sets ν′ = ν + f. The transform is thus

K(f) = ∫ s(ν) s(ν + f) dν.   (9)

The excess noise at f is made of the beats between optical components a distance f apart. At f = 0, K(0) = ∫ s² dν = τ_c. The Cauchy–Schwarz inequality gives K(f) ≤ τ_c.

By (8), G = (1 + P²)K/2, and (4) becomes

S(f) = |H(f)|² [2eī + (1 + P²) ī² K(f)].   (10)

Now let B shrink at fixed filter shape, so that |H|² is a fixed function of f/B. K is bounded and continuous, so (1/B) ∫₀^∞ |H|² K df tends to K(0) = τ_c. In this limit

Var i = 2eīB + (1 + P²) ī² τ_c B.   (11)

Because K ≤ τ_c, the right side of (11) is an upper bound on Var i at any bandwidth. The excess ratio at low frequency is

X(0) = (1/2)(1 + P²) r τ_c.   (12)

For polarised light this is the mean number of photoelectrons per coherence time.

Problem 6. A Lorentzian line at any bandwidth

Take |g₁(τ)| = exp(−|τ|/τ_c) and the exponential pulse of Problem 3.
(a) Find Var i and the condition under which (11) holds.
(b) Recover (11) from the counting formula (3).
(c) Evaluate for polarised light with τ_c = 1 ns, ī = 1 nA and B = 1 MHz.

Solution. (a) The integral of exp(−2|τ|/τ_c) is τ_c, as the definition requires. Its transform is

K(f) = τ_c/[1 + (πfτ_c)²].

Partial fractions give, for positive α and β,

∫₀^∞ df/[(1 + α²f²)(1 + β²f²)] = π/[2(α + β)].

Put α = 2πτ_d and β = πτ_c. The integral becomes 1/(4τ_d + 2τ_c), which by (7) is B/(1 + 2Bτ_c). Integration of (10) then yields

Var i = 2eīB + (1 + P²) ī² τ_c B/(1 + 2Bτ_c).   (13)

Equation (11) overstates the excess term by the factor 1 + 2Bτ_c. Its condition is B ≪ 1/τ_c.

For B ≫ 1/τ_c the excess term saturates at (1 + P²)ī²/2 = ī²[g₂(0) − 1]. This is the variance of eλ: the detector follows the intensity.

(b) Over |τ| < t₀,

∫ (t₀ − |τ|) exp(−2|τ|/τ_c) dτ = τ_c t₀ − (τ_c²/2)[1 − exp(−2t₀/τ_c)].

For t₀ ≫ τ_c the first term dominates, and (3) with (8) gives

Var N = r t₀ + (1/2)(1 + P²) r² τ_c t₀.

Multiply by (e/t₀)² and use B = 1/(2t₀). The result is (11).

(c) With P = 1, equation (12) gives X(0) = īτ_c/e = 6.24. The excess noise exceeds the shot noise. The two are equal at the current e/τ_c = 0.160 nA. The bandwidth factor in (13) is 1/(1 + 2Bτ_c) = 0.9980.

Problem 7. Many modes

The detector now collects many modes, labelled μ; the label includes polarisation. The modes are orthogonal over the detector, so λ = Σ_μ |E_μ|². The E_μ are independent circular Gaussian processes of zero mean, with

⟨E_μ*(t) E_μ(t+τ)⟩ = ∫ m_μ(ν) exp(−2πjντ) dν.

A travelling mode of mean photon occupation n̄(ν) carries n̄ dν photons per unit time in the interval dν. With quantum efficiency η(ν), therefore, m_μ = η n̄_μ. Call this pure number the detected occupation.
(a) Find G and bound X.
(b) Generalise (11) to M equally filled spatial modes.

Solution. (a) Means add, and covariances of independent terms add. Each mode contributes as in Problems 4 and 5, with m_μ in place of r_a s:

r = Σ_μ ∫ m_μ(ν) dν,   r²G(f) = Σ_μ ∫ m_μ(ν) m_μ(ν + f) dν.   (14)

The Cauchy–Schwarz inequality, applied mode by mode, gives G(f) ≤ G(0). By (5),

X(f) ≤ X(0) = (Σ_μ ∫ m_μ² dν)/(Σ_μ ∫ m_μ dν) ≤ m_max,   (15)

where m_max is the largest detected occupation of any mode at any frequency. X(0) is the average of m, weighted with each mode's and frequency's share of the photocurrent. Light with m_max ≪ 1 is dominated by shot noise, whatever its total power.

(b) Each spatial mode has two polarisation components, with m = r(1 ± P)s(ν)/(2M). Summing the 2M terms of (14) gives G = (1 + P²)K/(2M). In the narrow-band limit

Var i = 2eīB + (1 + P²) ī² τ_c B/M.   (16)

At fixed current, spreading the light over M spatial modes divides the excess noise by M.

Problem 8. Grey body on a threshold detector

An unpolarised grey source has temperature T and constant emissivity ε. Each mode that it sends to the detector is chaotic, with occupation

n̄ = ε b(x),   b(x) = 1/[exp(x) − 1],   x = hν/(k_BT).

The beam has étendue U (area times projected solid angle). The number of modes at frequency ν, both polarisations included, is

D(ν) = 2Uν²/c².

Treat D as continuous, and take each mode to be filled at all frequencies above the one at which it enters this count. The detector has constant efficiency η for hν ≥ E_g and zero efficiency below.

Find r, X(0), τ_c and the effective number M of spatial modes. Bound the frequency dependence of G.

Solution. Put

ν_T = k_BT/h,   x_g = E_g/(k_BT),   D_T = 2Uν_T²/c²,

so that D = D_T x². Above threshold m = ηε b(x). For f ≥ 0 every mode filled at ν is also filled at ν + f. The sums in (14) become

r = ∫ D(ν) m(ν) dν,   r²G(f) = ∫ D(ν) m(ν) m(ν + f) dν,

both over ν ≥ E_g/h. Define three integrals, each from x_g to ∞:

I₁ = ∫ x² b dx,   I₂ = ∫ x² b² dx,   I₃ = ∫ x⁴ b² dx.

Then

r = D_T ν_T ηε I₁,   r²G(0) = D_T ν_T (ηε)² I₂.   (17)

Divide the second by the first. Since b decreases with x, m_max = ηε b(x_g), and

X(0) = ηε I₂/I₁ ≤ ηε b(x_g).   (18)

The étendue has cancelled.

To evaluate I₁ and I₂, expand b = Σ exp(−kx) and b² = Σ (k − 1) exp(−kx), with k = 1, 2, 3, … Two integrations by parts give the integral of x² exp(−kx) from x_g to ∞:

φ_k = exp(−k x_g) (x_g²/k + 2x_g/k² + 2/k³).

Hence I₁ = Σ φ_k and I₂ = Σ (k − 1) φ_k. I₃ is evaluated by quadrature.

The normalised spectrum of the detected light is s = Dm/r = x²b/(ν_T I₁). Take τ_c = ∫ s² dν as in Problem 5. Define M by G(0) = τ_c/(2M), so that (16) holds with P = 0. From (17), G(0) = I₂/(D_T ν_T I₁²). Therefore

τ_c = I₃/(ν_T I₁²),   M = D_T I₃/(2I₂).   (19)

M is the number of spatial modes D/2, averaged with the weight Dm².

Frequency dependence. For x ≥ x_g,

d(ln b)/dx = −1/[1 − exp(−x)] ≥ −κ,   κ = 1/[1 − exp(−x_g)].

So m(ν + f) ≥ m(ν) exp(−κf/ν_T) ≥ m(ν)(1 − κf/ν_T). Together with (15),

1 − κf/ν_T ≤ G(f)/G(0) ≤ 1.   (20)

The excess noise is white, before filtering, for f ≪ ν_T/κ.

Problem 9. Tungsten lamp on a silicon photodiode

Model the filament as the grey source of Problem 8, with an assumed steady temperature T = 2800 K and an assumed emissivity ε = 0.4. Model the diode as the threshold detector, with an assumed efficiency η = 0.8. For its threshold take the band gap of silicon at 300 K, E_g = 1.12 eV (compiled value, Wing 2021). The results are those of this model.

The filament has projected area A_s = 5 mm². The diode has area A_d = 10 mm² and faces it at a distance d = 20 cm. Use the paraxial étendue U = A_sA_d/d². The pulse is exponential, with B = 1 MHz.
(a) Find the mean current and the shot noise.
(b) Find the excess noise. Does the Schottky formula apply?
(c) How does the answer depend on the distance, on ε and on η?

Solution. (a) The scales are

U = 1.25 × 10⁻⁹ m² sr,   ν_T = 5.83 × 10¹³ Hz,   x_g = 4.64,   D_T = 94.7.

At threshold the beam holds D_T x_g² = 2040 modes. The integrals are

I₁ = 0.318,   I₂ = 0.00126,   I₃ = 0.0350.

From (17), r = 5.62 × 10¹⁴ s⁻¹, so ī = 0.0900 mA. The pulse time is τ_d = 1/(4B) = 250 ns. From (6),

2eī = 2.88 × 10⁻²³ A²/Hz,   √(2eīB) = 5.37 nA.

(b) From (19), τ_c = 5.94 fs and M = 1320. Then Bτ_c = 5.94 × 10⁻⁹, far below 1. By (20), G(f) stays within a fraction 1.7 × 10⁻⁸ of G(0) for 0 ≤ f ≤ B.

The excess term of (4) at low frequency is

2ī²G(0) = ī²τ_c/M = 3.64 × 10⁻²⁶ A²/Hz.

Its ratio to the shot term is

X(0) = ηε I₂/I₁ = 0.00126,

below the bound ηε b(x_g) = 0.00311 of (18).

The same current and coherence time in a single unpolarised spatial mode would require M times the average detected occupation and would give, by (12), rτ_c/2 = 1.67, an excess term larger than the shot term.

Since 0 ≤ X(f) ≤ X(0) at every f, the variance obeys

2eīB ≤ Var i ≤ 2eīB [1 + X(0)].

The excess noise raises the rms noise current by at most 0.063 %.

(c) Doubling the distance divides U, ī and M by 4. The shot term 2eī and the excess term ī²τ_c/M both fall by 4, and X(0) is unchanged.

X(0) is proportional to ηε. More generally, let η and ε be any functions of frequency between 0 and 1, with η = 0 below threshold. Then m_max ≤ b(x_g), and (15) gives

X(f) ≤ 1/[exp(E_g/k_BT) − 1] = 0.00973.

At the assumed filament temperature the excess term is thus below 1 % of the shot term for any geometry, emissivity and efficiency. The reason is that every mode above the silicon gap holds far less than one photon on average. To this accuracy the excess term is negligible, and the model lamp gives the same noise as coherent light of equal mean current:

S(f) = 2eī |H(f)|²,   rms noise current √(2eīB) = 5.37 nA.